# Oscillating Hybridization Gap and Topological Phases of Topological-Insulator Films: verification in Python

```python
"""
Hybridization gap of a topological-insulator film, 0 < z < L, hard walls.

H = (-M + B1 kz^2 + B2 k^2) tau_z + A1 kz tau_y
    + A2 tau_x (kx sigma_y - ky sigma_x)

M: inverted bulk mass (eV); A1, A2: velocities (eV nm);
B1, B2: quadratic coefficients (eV nm^2); tau: orbital; sigma: spin.
m(L): energy at k = 0 of the inversion-even state of the pair nearest zero.

Result under test, for 4 B1 M > A1^2:
  m(L) ~ 4 A1 M / sqrt(4 B1 M - A1^2) * exp(-alpha L) * sin(q L),
  alpha = A1/(2 B1), q = sqrt(M/B1 - alpha^2),
with exact closings at q L = n pi, between which the film alternates
between trivial and quantum spin Hall (QSH) phases.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.linalg import eigh
from scipy.optimize import brentq

M, A1, B1, A2, B2 = 0.3, 0.2, 0.1, 0.4, 0.5
D1, D2 = 0.02, 0.2          # neglected particle-hole asymmetry, eV nm^2
DROP = 0.1                  # neglected potential drop across film, eV
WALL = 5.0                  # finite positive mass outside the film, eV
alpha = A1 / (2 * B1)
q = np.sqrt(M / B1 - alpha**2)
prefactor = 4 * A1 * M / np.sqrt(4 * B1 * M - A1**2)


def chebyshev(order):
    """Nodes on [-1, 1] and the spectral differentiation matrix."""
    x = np.cos(np.pi * np.arange(order + 1) / order)
    c = np.ones(order + 1)
    c[0] = c[-1] = 2
    c *= (-1.0) ** np.arange(order + 1)
    dx = x[:, None] - x[None, :]
    d = np.outer(c, 1 / c) / (dx + np.eye(order + 1))
    return x, d - np.diag(d.sum(axis=1))


NODES, DIFF = chebyshev(40)
INNER = slice(1, -1)
FIRST = DIFF[INNER, INNER]
SECOND = (DIFF @ DIFF)[INNER, INNER]
SIZE = len(FIRST)
TZ = np.diag([1.0, -1.0])
TX = np.array([[0.0, 1.0], [1.0, 0.0]])
MINUS_I_TY = np.array([[0.0, -1.0], [1.0, 0.0]])


def film_matrix(L, k=0.0, a1=A1, a2=A2, d1=0.0, d2=0.0, drop=0.0):
    """Film Hamiltonian along one in-plane line, for one spin projection."""
    one = np.eye(SIZE)
    der, der2 = FIRST * 2 / L, SECOND * 4 / L**2
    scalar = d2 * k**2 * one - d1 * der2 + drop * np.diag(NODES[INNER]) / 2
    return (np.kron(TZ, (-M + B2 * k**2) * one - B1 * der2)
            + a1 * np.kron(MINUS_I_TY, der)
            + a2 * k * np.kron(TX, one) + np.kron(np.eye(2), scalar))


def mass_from_pair(lower, upper, upper_vector):
    """Half of (even energy - odd energy), parity read from the vector."""
    v = upper_vector.reshape(2, -1)
    parity = np.sum(v[0] * v[0, ::-1]) - np.sum(v[1] * v[1, ::-1])
    return np.sign(parity) * (upper - lower) / 2


def film_mass(L, **options):
    values, vectors = np.linalg.eig(film_matrix(L, **options))
    order = np.argsort(values.real)
    low, up = order[SIZE - 1], order[SIZE]
    return mass_from_pair(values[low].real, values[up].real,
                          vectors[:, up].real)


def leading_mass(L):
    return prefactor * np.exp(-alpha * L) * np.sin(q * L)


# Exact closings and the slope of the crossing level
closings = np.array([n * np.pi / q for n in (1, 2, 3)])
numeric_closings = np.array(
    [brentq(film_mass, x - 0.4, x + 0.43, xtol=1e-8) for x in closings])
assert np.allclose(numeric_closings, closings, atol=1e-5)
slopes = []
for n, x in enumerate(closings, start=1):
    step = 0.002
    measured = (film_mass(x + step) - film_mass(x - step)) / (2 * step)
    predicted = (-1)**n * A1 * M / B1 / np.sinh(alpha * x)
    assert abs(measured / predicted - 1) < 1e-3
    slopes.append(predicted)

# Asymptotic law, with the stated order of its relative error
for L in (4.0, 5.0, 6.0, 7.0, 8.0):
    deviation = abs(film_mass(L) / leading_mass(L) - 1)
    assert deviation < 30 * L * np.exp(-2 * alpha * L)
period_ratio = film_mass(5.0 + np.pi / q) / film_mass(5.0)
assert abs(period_ratio / -np.exp(-alpha * np.pi / q) - 1) < 0.02

# Real decay constants: decay without any change of sign
a_real = 0.4
alpha_real = a_real / (2 * B1)
kappa_real = np.sqrt(alpha_real**2 - M / B1)
assert all(film_mass(L, a1=a_real) > 0 for L in np.arange(0.5, 8.1, 0.25))
real_formula = (4 * a_real * M / np.sqrt(a_real**2 - 4 * B1 * M)
                * np.exp(-alpha_real * 6) * np.sinh(kappa_real * 6))
real_mass = film_mass(6.0, a1=a_real)
assert abs(real_mass / real_formula - 1) < 0.01

# In-plane motion adds in quadrature, hence cannot close the gap
for L in (closings[0], 3.0, 5.0):
    for k in (0.05, 0.3, 0.8):
        full = np.sort(np.linalg.eigvals(film_matrix(L, k=k)).real)
        bare = np.sort(np.linalg.eigvals(film_matrix(L, k=k, a2=0)).real)
        assert abs(full[SIZE] - np.hypot(bare[SIZE], A2 * k)) < 1e-7


def mirror_chern(L, modes=28, grid=24, cell=1.0):
    """Chern number of one mirror block, many subbands, in-plane lattice."""
    n = np.arange(1, modes + 1)
    row, col = n[:, None], n[None, :]
    denominator = row**2 - col**2 + (row == col)
    der = np.where((row + col) % 2 == 1,
                   4 * row * col / (L * denominator), 0.0)
    sx, sy = TX, np.array([[0, -1j], [1j, 0]])
    one2, one = np.eye(2), np.eye(modes)
    mirror = np.kron(np.kron([1, -1], [1, -1]), (-1)**(n + 1))
    keep = np.ix_(mirror > 0, mirror > 0)
    base = (np.kron(np.kron(TZ, one2),
                    np.diag(B1 * (n * np.pi / L)**2 - M))
            + A1 * np.kron(np.kron(MINUS_I_TY, one2), der))[keep]
    mass = np.kron(np.kron(TZ, one2), one)[keep]
    move_x = np.kron(np.kron(TX, sy), one)[keep]
    move_y = -np.kron(np.kron(TX, sx), one)[keep]
    # cubic spacing resolves the narrow Dirac region near k = 0
    theta = np.pi * (-1 + 2 * np.arange(grid) / grid)**3
    tx, ty = np.meshgrid(theta, theta, indexing="ij")
    tx, ty = tx[..., None, None], ty[..., None, None]
    h = (base + 2 * B2 / cell**2 * (2 - np.cos(tx) - np.cos(ty)) * mass
         + A2 / cell * (np.sin(tx) * move_x + np.sin(ty) * move_y))
    occupied = np.linalg.eigh(h)[1][..., :modes]
    bra = np.conj(np.swapaxes(occupied, -1, -2))
    ux = np.linalg.det(bra @ np.roll(occupied, -1, axis=0))
    uy = np.linalg.det(bra @ np.roll(occupied, -1, axis=1))
    flux = np.angle(ux * np.roll(uy, -1, axis=0)
                    * np.conj(np.roll(ux, -1, axis=1)) * np.conj(uy))
    return int(np.rint(flux.sum() / (2 * np.pi)))


middles = [(n + 0.5) * np.pi / q for n in range(4)]
cherns = [mirror_chern(L) for L in middles]
assert [abs(c) for c in cherns] == [0, 1, 0, 1]
assert cherns[1] == cherns[3]

# Neglected effect: particle-hole asymmetry shifts the closings
asymmetric_closings = [
    brentq(lambda L: film_mass(L, d1=D1), x - 0.4, x + 0.43, xtol=1e-7)
    for x in closings]


# Neglected effects: asymmetry and potential drop, ramped on together
def global_gap(L, strength):
    valence, conduction = [], []
    for k in np.linspace(-1.2, 1.2, 61):
        levels = np.sort(np.linalg.eigvals(film_matrix(
            L, k=k, d1=strength * D1, d2=strength * D2,
            drop=strength * DROP)).real)
        valence.append(levels[SIZE - 1])
        conduction.append(levels[SIZE])
    return min(conduction) - max(valence)


ramp_gaps = [global_gap(3.0, s) for s in (0, 0.25, 0.5, 0.75, 1)]
assert abs(ramp_gaps[0] - 2 * abs(film_mass(3.0))) < 1e-7
assert min(ramp_gaps) > 0.5 * ramp_gaps[0]


# Neglected effect: finite mass outside instead of a hard wall
def soft_wall_mass(L, cells=250, pad=1.0):
    dz = L / cells
    extra = int(np.ceil(pad / dz))
    total = cells + 2 * extra
    mass = np.full(total, WALL)
    mass[extra:extra + cells] = -M
    hop = np.eye(total, k=1)
    der = (hop - hop.T) / (2 * dz)
    der2 = (hop + hop.T - 2 * np.eye(total)) / dz**2
    h = (np.kron(TZ, np.diag(mass) - B1 * der2)
         + A1 * np.kron(MINUS_I_TY, der))
    values, vectors = eigh(h, subset_by_index=[total - 1, total])
    return mass_from_pair(values[0], values[1], vectors[:, 1])


kappa_wall = np.sqrt(alpha**2 + WALL / B1)
soft_closings = [(n * np.pi - 2 * np.arctan(q / kappa_wall)) / q
                 for n in (1, 2, 3)]
for x in soft_closings[:2]:
    below, at, above = [soft_wall_mass(x + s) for s in (-0.2, 0, 0.2)]
    assert below * above < 0
    assert abs(at) < 0.1 * min(abs(below), abs(above))
hard_2nm, soft_2nm = film_mass(2.0), soft_wall_mass(2.0)
assert hard_2nm > 0 > soft_2nm

thermal = boltzmann * 300 / charge
thermal_thickness = np.log(2 * prefactor / thermal) / alpha

print(f"M = {M} eV, A1 = {A1} eV nm, B1 = {B1} eV nm^2")
print(f"A2 = {A2} eV nm, B2 = {B2} eV nm^2")
print(f"decay rate alpha = {alpha:.4f} 1/nm, q = {q:.4f} 1/nm")
print(f"prefactor of m(L) = {prefactor:.4f} eV")
print(f"window width pi/q = {np.pi / q:.4f} nm")
for n in range(3):
    print(f"closing {n + 1}: formula {closings[n]:.4f} nm, numerical "
          f"{numeric_closings[n]:.4f} nm, slope {1e3 * slopes[n]:.3f} meV/nm")
print("L (nm) | m numerical (meV) | m leading (meV) | gap (meV) | phase")
for L in range(1, 8):
    m = film_mass(float(L))
    phase = "trivial" if m > 0 else "QSH"
    print(f"{L} | {1e3 * m:.3f} | {1e3 * leading_mass(L):.3f} | "
          f"{2e3 * abs(m):.3f} | {phase}")
print(f"relative error of leading law at 5 nm = "
      f"{film_mass(5.0) / leading_mass(5.0) - 1:.2e}")
print(f"m(5 nm + pi/q)/m(5 nm) = {period_ratio:.4f}, "
      f"-exp(-alpha pi/q) = {-np.exp(-alpha * np.pi / q):.4f}")
for L, c in zip(middles, cherns):
    print(f"mirror Chern number at L = {L:.3f} nm: {c}")
print(f"real-decay case A1 = {a_real} eV nm: decay rates "
      f"{alpha_real - kappa_real:.3f}, {alpha_real + kappa_real:.3f} 1/nm")
print(f"  m(6 nm) numerical {1e3 * real_mass:.4f} meV, "
      f"formula {1e3 * real_formula:.4f} meV")
print(f"asymmetry D1 = {D1} eV nm^2, D2 = {D2} eV nm^2")
print("closings with D1 (nm): "
      + ", ".join(f"{x:.4f}" for x in asymmetric_closings))
print(f"gap at 3 nm, ideal = {1e3 * ramp_gaps[0]:.2f} meV")
print(f"upper bound on gap at 3 nm with D1, D2 and {DROP} eV drop = "
      f"{1e3 * ramp_gaps[-1]:.2f} meV")
print(f"outside mass = {WALL} eV, kappa_w = {kappa_wall:.4f} 1/nm")
print("closings with finite outside mass (nm): "
      + ", ".join(f"{x:.4f}" for x in soft_closings))
print(f"m(2 nm): hard wall {1e3 * hard_2nm:.2f} meV, "
      f"finite outside mass {1e3 * soft_2nm:.2f} meV")
print(f"kT at 300 K = {1e3 * thermal:.2f} meV")
print(f"gap envelope equals kT at L = {thermal_thickness:.2f} nm")
print("done: every assertion held")
```

Running it gives:

```
M = 0.3 eV, A1 = 0.2 eV nm, B1 = 0.1 eV nm^2
A2 = 0.4 eV nm, B2 = 0.5 eV nm^2
decay rate alpha = 1.0000 1/nm, q = 1.4142 1/nm
prefactor of m(L) = 0.8485 eV
window width pi/q = 2.2214 nm
closing 1: formula 2.2214 nm, numerical 2.2214 nm, slope -131.692 meV/nm
closing 2: formula 4.4429 nm, numerical 4.4429 nm, slope 14.116 meV/nm
closing 3: formula 6.6643 nm, numerical 6.6643 nm, slope -1.531 meV/nm
L (nm) | m numerical (meV) | m leading (meV) | gap (meV) | phase
1 | 753.889 | 308.337 | 1507.778 | trivial
2 | 37.140 | 35.378 | 74.280 | trivial
3 | -37.936 | -37.670 | 75.871 | QSH
4 | -9.134 | -9.110 | 18.269 | QSH
5 | 4.053 | 4.053 | 8.106 | trivial
6 | 1.698 | 1.698 | 3.396 | trivial
7 | -0.354 | -0.354 | 0.707 | QSH
relative error of leading law at 5 nm = 6.70e-05
m(5 nm + pi/q)/m(5 nm) = -0.1084, -exp(-alpha pi/q) = -0.1085
mirror Chern number at L = 1.111 nm: 0
mirror Chern number at L = 3.332 nm: 1
mirror Chern number at L = 5.554 nm: 0
mirror Chern number at L = 7.775 nm: 1
real-decay case A1 = 0.4 eV nm: decay rates 1.000, 3.000 1/nm
  m(6 nm) numerical 2.9753 meV, formula 2.9745 meV
asymmetry D1 = 0.02 eV nm^2, D2 = 0.2 eV nm^2
closings with D1 (nm): 2.2449, 4.4899, 6.7348
gap at 3 nm, ideal = 75.87 meV
upper bound on gap at 3 nm with D1, D2 and 0.1 eV drop = 69.33 meV
outside mass = 5.0 eV, kappa_w = 7.1414 1/nm
closings with finite outside mass (nm): 1.9450, 4.1664, 6.3878
m(2 nm): hard wall 37.14 meV, finite outside mass -6.80 meV
kT at 300 K = 25.85 meV
gap envelope equals kT at L = 4.18 nm
done: every assertion held
```
